**Joint chromia mass-change fit and its sensitivity matrix**

The program fits the growth constant \(k\) and evaporation constant \(v\) in \(dX/dt=k/X-v\), where \(X\) is scale thickness, to the mass change \(W=\rho[fX-(1-f)vt]\). Here \(\rho\) is oxide mass per area and thickness, and \(f\) is the oxygen mass fraction. It asserts that the closed solution and its sensitivities agree with direct integration and finite differences. It also asserts that the early-time error laws agree with the full sensitivity matrix, and that the matrix predicts the scatter of 1500 nonlinear fits for each of three schedules. With 20 readings and an error of 0.02 mg/cm², the relative standard deviation of \(v\) is 42 % for a 20 h run and 0.9 % for a 1000 h run. The correlation of the two constants is 0.98 in both runs, so the gain comes from the larger evaporation signal. Noise-free refits show that a steady balance drift biases \(v\) by about 2 % in either run, while slowing growth biases it by 20 % in the short run and 12.5 % in the long one.

## Check in Python

```python
"""
Joint fit of growth and evaporation constants to chromia mass-change data.

Model:  dX/dt = k/X - v,  X(0) = 0;  dW/dt = f*rho*k/X - rho*v,  W(0) = 0
  X scale thickness (um), t time (h), k growth constant (um^2/h),
  v evaporation constant (um/h), W mass change (mg/cm^2),
  rho oxide mass per area and thickness (mg/cm^2/um), f oxygen mass fraction.
Result under test: for n even readings over (0,T), error sigma, T << k/v^2,
  sd(v)/v = 5*sqrt(3)*sigma / (sqrt(n)*rho*(1-f/3)*v*T)
  sd(k)/k = 10*sigma / (sqrt(n)*rho*f*sqrt(k*T))
so that short runs leave v poorly determined.
The references are direct integration of the rate equations and
repeated nonlinear fits to synthetic noisy data.
"""
import numpy as np
import sympy as sp
from scipy.constants import R as GAS_CONSTANT
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import lambertw

M_CR, M_O = 52.00, 16.00                  # g/mol
F = 3 * M_O / (2 * M_CR + 3 * M_O)        # oxygen mass fraction of Cr2O3
DENSITY = 5.2                             # g/cm^3, rough
RHO = DENSITY * 1e3 * 1e-4                # mg/cm^2 per um
K, V = 0.2, 0.01                          # um^2/h, um/h
SIGMA, N = 0.02, 20                       # mg/cm^2, number of readings
T_EARLY, T_LONG = 20.0, 1000.0            # h
TRUE = np.array([K, V])


def integrate(times, k, v, growth_factor=lambda t: 1.0):
    """Thickness and mass change by integration in r = sqrt(t)."""
    r0 = 1e-5
    x0 = np.sqrt(2 * k) * r0

    def rate(r, y):
        grown = k * growth_factor(r * r) / y[0]
        return [2 * r * (grown - v), 2 * r * RHO * (F * grown - v)]

    r_eval = np.sqrt(np.asarray(times, float))
    sol = solve_ivp(rate, (r0, r_eval[-1]), [x0, RHO * F * x0],
                    method="DOP853", t_eval=r_eval, rtol=1e-11, atol=1e-13)
    assert sol.success
    return sol.y


def model(t, k, v):
    """Thickness, mass change and sensitivity matrix, for v of any sign."""
    q = v * np.sqrt(2 * t / k)
    small = np.abs(q) < 0.02
    qs = np.where(small, 0.5, q)          # harmless stand-in where unused
    z = -np.exp(-1 - qs**2 / 2)
    w = np.where(qs > 0, lambertw(z, 0).real, lambertw(z, -1).real)
    series = 1 - q / 3 + q**2 / 36 + q**3 / 270 + q**4 / 4320
    x = np.sqrt(2 * k * t) * np.where(small, series, (1 + w) / qs)
    xdot = k / x - v
    slope = -1 / 3 + q / 18 + q**2 / 90 + q**3 / 1080
    v_safe = v if v != 0 else 1.0
    dx_dv = np.where(small, 2 * t * slope, (2 * t * xdot - x) / v_safe)
    dx_dk = (x - t * xdot) / k
    mass = RHO * (F * x - (1 - F) * v * t)
    jac = RHO * np.column_stack([F * dx_dk, F * dx_dv - (1 - F) * t])
    return x, mass, jac


def fit(t, data):
    """Gauss-Newton fit of (k, v) with step halving."""
    a, b = np.linalg.lstsq(np.column_stack([np.sqrt(t), -t]), data,
                           rcond=None)[0]
    p = np.array([(a / (RHO * F))**2 / 2, b / (RHO * (1 - F / 3))])
    for _ in range(60):
        _, mass, jac = model(t, *p)
        res = data - mass
        norms = np.linalg.norm(jac, axis=0)
        step = np.linalg.lstsq(jac / norms, res, rcond=None)[0] / norms
        if np.linalg.norm(jac @ step) < 1e-7:
            return p + step
        scale = 1.0
        while scale > 1e-8:
            trial = p + scale * step
            if trial[0] > 0:
                new = data - model(t, *trial)[1]
                if new @ new <= res @ res:
                    break
            scale /= 2
        else:
            raise RuntimeError("no descent found")
        p = trial
    raise RuntimeError("fit did not converge")


def fit_v_only(t, data):
    """Fit of v when k is known."""
    v = V
    for _ in range(8):
        _, mass, jac = model(t, K, v)
        v += jac[:, 1] @ (data - mass) / (jac[:, 1] @ jac[:, 1])
    return v


def precision(t, p=TRUE):
    """Relative sds of k and v, their correlation, relative Jacobian."""
    rel = model(t, *p)[2] * p
    cov = SIGMA**2 * np.linalg.inv(rel.T @ rel)
    sd = np.sqrt(np.diag(cov))
    return sd, cov[0, 1] / (sd[0] * sd[1]), rel


def even_times(t_end, n=N):
    return (np.arange(n) + 0.5) * t_end / n


def law(t_end, n=N):
    """Early-time laws for the relative sds of k and v."""
    return np.array([
        10 * SIGMA / (np.sqrt(n) * RHO * F * np.sqrt(K * t_end)),
        5 * np.sqrt(3) * SIGMA
        / (np.sqrt(n) * RHO * (1 - F / 3) * V * t_end)])


# Small-q series of the thickness, checked by exact algebra
qq = sp.symbols("q")
uu = (qq - qq**2 / 3 + qq**3 / 36 + qq**4 / 270 + qq**5 / 4320)
poly = sp.Poly(sp.expand(sum(uu**m / m for m in range(2, 7)) - qq**2 / 2), qq)
assert all(poly.coeff_monomial(qq**m) == 0 for m in range(0, 7))

# Closed solution and sensitivities against direct integration
check_t = np.array([0.01, 0.5, 5., 20., 100., 500., 1000., 5000.])
for v_try in (V, -0.3 * V):
    ref_x, ref_w = integrate(check_t, K, v_try)
    got_x, got_w, got_j = model(check_t, K, v_try)
    assert np.allclose(got_x, ref_x, rtol=1e-7, atol=1e-9)
    assert np.allclose(got_w, ref_w, rtol=1e-7, atol=1e-8)
    for col in range(2):
        h = np.zeros(2)
        h[col] = 1e-3 * abs((K, v_try)[col])
        up = integrate(check_t, K + h[0], v_try + h[1])[1]
        down = integrate(check_t, K - h[0], v_try - h[1])[1]
        numeric = (up - down) / (2 * h[col])
        assert np.allclose(got_j[:, col], numeric, rtol=2e-5,
                           atol=1e-6 * np.max(np.abs(numeric)))

# Mass maximum from the formula and from the integrated curve
t_max = (-F - np.log(1 - F)) * K / V**2
found = minimize_scalar(lambda t: -integrate([t], K, V)[1][0],
                        bounds=(20, 600), method="bounded",
                        options={"xatol": 1e-3})
assert abs(found.x / t_max - 1) < 1e-3

# Early-time laws against the full sensitivity matrix
for t_end in (0.5, 5.0, T_EARLY):
    dense = even_times(t_end, 400)
    sd_dense, _, rel_dense = precision(dense)
    assert np.all(np.abs(sd_dense / law(t_end, 400) - 1) < 0.03)
    known = SIGMA / np.linalg.norm(rel_dense, axis=0)
    assert np.all(np.abs(sd_dense / known / 5 - 1) < 0.03)
t_equal = 0.75 * (F / (1 - F / 3))**2 * K / V**2
sd_equal = precision(even_times(t_equal))[0]
assert abs(sd_equal[1] / sd_equal[0] - 1) < 0.06
t_ten = law(1.0)[1] / 0.10
assert abs(precision(even_times(t_ten))[0][1] / 0.10 - 1) < 0.06

# Three designs with the same number of readings
early, long_run = even_times(T_EARLY), even_times(T_LONG)
designs = {"early": early, "long": long_run,
           "mixed": np.append(early[:-1], T_LONG)}
rng = np.random.default_rng(12345)
trials = 1500
out = {}
for name, times in designs.items():
    truth = integrate(times, K, V)[1]
    assert np.allclose(fit(times, truth), TRUE, rtol=1e-5)
    sd, corr, rel = precision(times)
    noisy = truth + SIGMA * rng.standard_normal((trials, N))
    est = np.array([fit(times, row) for row in noisy])
    dev = est / TRUE - 1
    mc = dev.std(axis=0, ddof=1)
    assert np.all(np.abs(mc / sd - 1) < 0.08), (name, mc, sd)
    assert abs(np.corrcoef(dev.T)[0, 1] - corr) < 0.03
    _, sing, vt = np.linalg.svd(rel, full_matrices=False)
    weak_sd = (dev @ vt[-1]).std(ddof=1)
    assert abs(weak_sd * sing[-1] / SIGMA - 1) < 0.08
    first_sd = precision(times, est[0])[0] * np.abs(est[0])
    out[name] = dict(sd=sd, corr=corr, mc=mc, sing=sing, weak=vt[-1],
                     first=est[0], first_sd=first_sd,
                     negative=np.mean(est[:, 1] <= 0),
                     infl=sd[1] * np.linalg.norm(rel[:, 1]) / SIGMA)
    if name == "early":
        only_v = np.array([fit_v_only(times, row) for row in noisy]) / V
        sd_only = only_v.std(ddof=1)
        predicted = SIGMA / np.linalg.norm(rel[:, 1])
        assert abs(sd_only / predicted - 1) < 0.08
E, L, M = out["early"], out["long"], out["mixed"]
assert E["sd"][1] > 2 * E["sd"][0] and L["sd"][1] < L["sd"][0]
assert E["sd"][1] > 20 * L["sd"][1] and M["sd"][1] < E["sd"][1] / 5
assert L["infl"] > 3                       # collinearity persists


# Neglected effects: bias of a noise-free refit
def bias(times, data):
    p = fit(times, data)
    misfit = np.sqrt(np.mean((data - model(times, *p)[1])**2))
    return 100 * (p / TRUE - 1), misfit


OFFSET, DRIFT = 0.02, 1e-4                 # mg/cm^2, mg/cm^2/h
COARSE_TIME, COARSE_POWER = 20.0, 0.15     # h, dimensionless


def coarsening(t):
    return (1 + t / COARSE_TIME)**(-COARSE_POWER)


effects = {}
for name, times in (("early", early), ("long", long_run)):
    truth = integrate(times, K, V)[1]
    effects[name] = (bias(times, truth + OFFSET),
                     bias(times, truth + DRIFT * times),
                     bias(times, integrate(times, K, V, coarsening)[1]))
drift_e, drift_l = effects["early"][1][0][1], effects["long"][1][0][1]
assert abs(drift_l) > 0.5 * abs(drift_e)   # a long run does not cure drift

x_end, w_end = (y[0] for y in integrate([T_LONG], K, V))
TEMP, TEMP_ERROR = 1273.0, 3.0             # K
Q_GROW, Q_EVAP = 250e3, 200e3              # J/mol, rough
arr = 1 / TEMP - 1 / (TEMP + TEMP_ERROR)
shift_k, shift_v = (100 * np.expm1(Q * arr / GAS_CONSTANT)
                    for Q in (Q_GROW, Q_EVAP))
HALF_SHEET, ALLOY_DENSITY, CR_FRACTION = 0.1, 7.8, 0.25   # cm, g/cm^3, -
cr_used = RHO * (1 - F) * (x_end + V * T_LONG)
cr_stock = HALF_SHEET * ALLOY_DENSITY * CR_FRACTION * 1e3
YOUNG, POISSON, D_ALPHA, COOLING = 250e9, 0.3, 5e-6, 975.0
elastic = YOUNG / (1 - POISSON) * (D_ALPHA * COOLING)**2 * x_end * 1e-6

kp_si = 2 * K * (RHO * F * 1e-3)**2 / 3600
print(f"k = {K} um^2/h, v = {V} um/h, density = {DENSITY} g/cm^3")
print(f"f = {F:.4f}, rho = {RHO:.3f} mg/cm^2/um")
print(f"sigma = {SIGMA} mg/cm^2, readings n = {N}")
print(f"parabolic constant W^2/t = {kp_si:.2e} g^2/cm^4/s")
print(f"oxide loss rate rho*v = {RHO*V:.4f} mg/cm^2/h")
print(f"limiting thickness k/v = {K/V:.1f} um, k/v^2 = {K/V**2:.0f} h")
w_max = integrate([t_max], K, V)[1][0]
print(f"mass maximum: {w_max:.3f} mg/cm^2 at {t_max:.1f} h")
x_e, w_e = (y[0] for y in integrate([T_EARLY], K, V))
print(f"at {T_EARLY:.0f} h: X = {x_e:.3f} um, W = {w_e:.4f} mg/cm^2")
print(f"  growth term {RHO*F*np.sqrt(2*K*T_EARLY):.4f} mg/cm^2")
print(f"  evaporation term {RHO*(1-F/3)*V*T_EARLY:.4f} mg/cm^2")
print(f"at {T_LONG:.0f} h: X = {x_end:.2f} um, W = {w_end:.3f} mg/cm^2")
le = 100 * law(T_EARLY)
print(f"early law: sd k {le[0]:.1f} %, sd v {le[1]:.1f} %")
for name, o in out.items():
    s, m = 100 * o["sd"], 100 * o["mc"]
    print(f"{name}: matrix sd k {s[0]:.2f} %, sd v {s[1]:.2f} %")
    print(f"  repeated fits sd k {m[0]:.2f} %, sd v {m[1]:.2f} %")
    print(f"  correlation {o['corr']:.3f}, inflation of v {o['infl']:.2f}")
    print(f"  singular values {o['sing'][0]:.4f}, {o['sing'][1]:.5f} mg/cm^2")
    wk = o["weak"] * np.sign(o["weak"][1])
    print(f"  weak direction (k,v) = ({wk[0]:.3f}, {wk[1]:.3f})")
    p, d = o["first"], o["first_sd"]
    print(f"  one fit: k = {p[0]:.4f} +- {d[0]:.4f} um^2/h")
    print(f"           v = {p[1]:.5f} +- {d[1]:.5f} um/h")
print(f"early fits with v <= 0: {100*E['negative']:.1f} % of {trials}")
print(f"early sd v with k known: {100*sd_only:.2f} % (repeated fits)")
print(f"early readings to match long: {N*(E['sd'][1]/L['sd'][1])**2:.0f}")
print(f"early law: equal relative errors at T = {t_equal:.0f} h")
print(f"early law: sd v reaches 10 % at T = {t_ten:.0f} h")
print(f"offset {OFFSET} mg/cm^2, drift {DRIFT*1e3:.1f} ug/cm^2/h")
print(f"coarsening: k*(1+t/{COARSE_TIME:.0f} h)^-{COARSE_POWER}")
for name, eff in effects.items():
    b = [item[0][1] for item in eff]
    print(f"{name} bias of v: offset {b[0]:+.1f} %, drift {b[1]:+.1f} %")
    print(f"  coarsening {b[2]:+.1f} %, misfit {eff[2][1]:.5f} mg/cm^2")
print(f"{TEMP_ERROR:.0f} K at {TEMP:.0f} K: k {shift_k:+.1f} %, "
      f"v {shift_v:+.1f} %")
print(f"Cr used {cr_used:.2f} of {cr_stock:.0f} mg/cm^2 "
      f"({100*cr_used/cr_stock:.1f} %)")
print(f"elastic energy on cooling by {COOLING:.0f} K: {elastic:.0f} J/m^2")
print("all good")
```

Printed output:

```
k = 0.2 um^2/h, v = 0.01 um/h, density = 5.2 g/cm^3
f = 0.3158, rho = 0.520 mg/cm^2/um
sigma = 0.02 mg/cm^2, readings n = 20
parabolic constant W^2/t = 3.00e-12 g^2/cm^4/s
oxide loss rate rho*v = 0.0052 mg/cm^2/h
limiting thickness k/v = 20.0 um, k/v^2 = 2000 h
mass maximum: 0.584 mg/cm^2 at 127.4 h
at 20 h: X = 2.697 um, W = 0.3717 mg/cm^2
  growth term 0.4645 mg/cm^2
  evaporation term 0.0931 mg/cm^2
at 1000 h: X = 13.97 um, W = -1.265 mg/cm^2
early law: sd k 13.6 %, sd v 41.6 %
early: matrix sd k 13.64 %, sd v 41.89 %
  repeated fits sd k 13.63 %, sd v 41.99 %
  correlation 0.980, inflation of v 5.01
  singular values 0.7707, 0.04547 mg/cm^2
  weak direction (k,v) = (0.305, 0.952)
  one fit: k = 0.1732 +- 0.0254 um^2/h
           v = 0.00527 +- 0.00418 um/h
long: matrix sd k 1.94 %, sd v 0.86 %
  repeated fits sd k 1.90 %, sd v 0.84 %
  correlation 0.979, inflation of v 4.93
  singular values 12.5640, 0.94396 mg/cm^2
  weak direction (k,v) = (0.917, 0.398)
  one fit: k = 0.1999 +- 0.0039 um^2/h
           v = 0.00996 +- 0.00009 um/h
mixed: matrix sd k 3.23 %, sd v 1.26 %
  repeated fits sd k 3.19 %, sd v 1.25 %
  correlation 0.934, inflation of v 2.79
  singular values 4.7276, 0.58139 mg/cm^2
  weak direction (k,v) = (0.938, 0.347)
  one fit: k = 0.1885 +- 0.0063 um^2/h
           v = 0.00978 +- 0.00013 um/h
early fits with v <= 0: 0.7 % of 1500
early sd v with k known: 8.46 % (repeated fits)
early readings to match long: 47944
early law: equal relative errors at T = 187 h
early law: sd v reaches 10 % at T = 83 h
offset 0.02 mg/cm^2, drift 0.1 ug/cm^2/h
coarsening: k*(1+t/20 h)^-0.15
early bias of v: offset +54.6 %, drift -2.2 %
  coarsening +19.6 %, misfit 0.00019 mg/cm^2
long bias of v: offset +1.1 %, drift -2.3 %
  coarsening +12.5 %, misfit 0.00923 mg/cm^2
3 K at 1273 K: k +5.7 %, v +4.5 %
Cr used 8.53 of 195 mg/cm^2 (4.4 %)
elastic energy on cooling by 975 K: 119 J/m^2
all good
```
